# Errors of the Kohn--Sham and Harris--Foulkes energies before self-consistency: a program that tests the result

```python
"""Kohn-Sham vs Harris-Foulkes energy in an s-channel LAPW+LO model (Hartree units).
Z=4, 1s2 2s2 in a neutral spherical cell, LDA (Slater+VWN), radial density rho=4 pi r^2 n.
Tested: (A) exact difference formula; (B) zero slope and curvatures 1/2<d_out|K|R>,
1/2<d_in|K|R> in a frozen basis (finite differences of full diagonalizations vs
sum-over-states response); Weinert and mixed forms; (C) linear term for a rebuilt basis."""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf.dft import libxc

Z, RS, L, NPW, F, NOCC = 4.0, 1.2, 3.6, 7, 2.0, 2

def panel(a, b, n):
    """Gauss nodes, weights, cumulative-integration matrix, value-at-left-end row."""
    x, wx = leg.leggauss(n)
    vinv = ((2*np.arange(n) + 1)/2)[:, None]*leg.legvander(x, n - 1).T*wx
    cum = leg.legvander(x, n) @ leg.legint(np.eye(n), lbnd=-1, axis=0) @ vinv
    h = (b - a)/2
    return a + h*(x + 1), h*wx, h*cum, ((-1.0)**np.arange(n)) @ vinv

ra, wa, Ia, left = panel(0, RS, 90)
rb, wb, Ib, _ = panel(RS, L, 36)
na, nb = len(ra), len(rb)
r, w = np.r_[ra, rb], np.r_[wa, wb]
I = np.block([[Ia, np.zeros((na, nb))], [np.tile(wa, (nb, 1)), Ib]])
G = I/r[:, None] + (w[None, :] - I)/r[None, :]      # v_H = G @ rho
I2 = Ia @ Ia
ks_k = [brentq(lambda x: np.sin(x) - x*np.cos(x), n*np.pi, (n + 0.5)*np.pi)/L
        for n in range(1, NPW)]
dot = lambda a, b: np.sum(w*a*b)
A4 = 4*np.pi*r*r

def xc(rho):
    e, v, f = libxc.eval_xc('lda,vwn', rho/A4, spin=0, deriv=2)[:3]
    return dot(rho, np.ravel(e)), np.ravel(v[0]), np.ravel(f[0])/A4

def radial(v, E, s0, src):
    """u'' = 2(v-E)u + src, u(0)=0, u'(0)=s0, by spectral integration."""
    q = 2*(v[:na] - E)
    y = np.linalg.solve(np.eye(na) - q[:, None]*I2, q*ra*s0 + src)
    return s0*ra + I2 @ y, s0 + Ia @ y, np.array([s0*RS + wa @ (Ia @ y), s0 + wa @ y])

def basis(v, E):
    u, du, eu = radial(v, E[0], 1.0, 0.0)
    ud, dud, ed = radial(v, E[0], 0.0, -2*u)          # (h-E1) udot = u
    u2, du2, e2 = radial(v, E[1], 1.0, 0.0)
    M = np.array([eu, ed]).T
    coef, out, dout = [np.r_[np.linalg.solve(M, [RS, 1.0]), 0]], [rb], [np.ones(nb)]
    for k in ks_k:
        coef.append(np.r_[np.linalg.solve(M, [np.sin(k*RS), k*np.cos(k*RS)]), 0])
        out.append(np.sin(k*rb)); dout.append(k*np.cos(k*rb))
    coef.append(np.r_[np.linalg.solve(M, -e2), 1.0])  # local orbital
    out.append(0*rb); dout.append(0*rb)
    coef = np.array(coef)
    phi = np.hstack([coef @ np.array([u, ud, u2]), np.array(out)])
    dphi = np.hstack([coef @ np.array([du, dud, du2]), np.array(dout)])
    return phi, dphi - phi/r, coef, (u, ud, u2)

def solve(v, bas):
    phi, g = bas[0], bas[1]
    S = (phi*w) @ phi.T
    H = 0.5*(g*w) @ g.T + (phi*w*v) @ phi.T
    s = 1/np.sqrt(np.diag(S))
    e, c = eigh(H*np.outer(s, s), S*np.outer(s, s))
    c = s[:, None]*c
    psi, gp = c.T @ phi, c.T @ g
    T = F*0.5*np.sum(w*gp[:NOCC]**2)                  # kinetic energy from gradients
    return e, c, psi, T, F*np.sum(psi[:NOCC]**2, axis=0)

veff = lambda rho: -Z/r + G @ rho + xc(rho)[1]

def scf(rho, E, track):
    E = list(E)
    for _ in range(600):
        v = veff(rho)
        for _ in range(3 if track else 0):
            e = solve(v, basis(v, E))[0]
            E = [e[1], e[0]]
        res = solve(v, basis(v, E))[4] - rho
        if np.abs(res).max() < 2e-12:
            break
        rho = rho + 0.35*res
    assert np.abs(res).max() < 1e-9
    return rho, E

def energies(rin, E, frozen=None):
    """Returns [E_KS, E_HF, E_mix], rho_out, details."""
    exi, vxi, _ = xc(rin)
    vh = G @ rin
    v = -Z/r + vh + vxi
    e, _, _, T, ro = solve(v, frozen if frozen is not None else basis(v, E))
    band, exo = F*e[:NOCC].sum(), xc(ro)[0]
    eks = T + dot(ro, -Z/r) + 0.5*dot(ro, G @ ro) + exo
    ehf = band - dot(rin, vh + vxi) + 0.5*dot(rin, vh) + exi
    vm = left @ vh[:na]                               # Madelung potential: v_H at r=0
    wein = band - 0.5*(dot(rin, vh - Z/r) + Z*vm) - dot(rin, vxi) + exi
    mix = band - 0.5*(dot(ro, vh - Z/r) + Z*vm) - dot(ro, vxi) + exo
    return np.array([eks, ehf, mix]), ro, (band, T, wein, vm)

def slope(f, t):
    d = lambda h: (f(h) - f(-h))/(2*h)
    return (4*d(t/2) - d(t))/3

def curv(f, t):
    d = lambda h: (f(h) + f(-h) - 2*f(0.0))/(2*h*h)
    return (4*d(t/2) - d(t))/3

core = r*r*np.exp(-7.4*r)
rhoB, EB = scf(2*core/dot(core, 1.0) + 6*r*r/L**3, [-0.3, -3.9], True)
EA = [round(EB[0] + 0.5, 1), round(EB[1] + 0.1, 2)]
rho0, _ = scf(rhoB, EA, False)
v0 = veff(rho0); bas0 = basis(v0, EA)
e0, c0, psi0, _, _ = solve(v0, bas0)
en0 = energies(rho0, EA)[0]; E0 = en0[0]
assert np.ptp(en0) < 1e-8 and abs(dot(rho0, 1.0) - Z) < 1e-9
print(f"inputs: Z={Z:.0f}, R={RS} bohr, L={L} bohr, LAPWs={NPW}, LO=1")
print(f"Kmax={ks_k[-1]:.4f} 1/bohr, R*Kmax={RS*ks_k[-1]:.3f}")
print(f"set A: E1={EA[0]:.2f} Ha, E2={EA[1]:.2f} Ha")
print(f"set A: eps_1s={e0[0]:.6f}, eps_2s={e0[1]:.6f}, eps_3={e0[2]:.6f} Ha")
print(f"set A: E0={E0:.8f} Ha")

# response operators at n0 in the frozen basis
K = G + np.diag(xc(rho0)[2])
chi = sum(2*F*np.outer(psi0[i]*psi0[a], psi0[i]*psi0[a])/(e0[i] - e0[a])
          for i in range(NOCC) for a in range(NOCC, len(e0)))
M = chi @ (w[:, None]*K)

def transfer(rho):
    return rho*(np.exp(-r) - dot(rho, np.exp(-r))/Z)
d1 = transfer(rho0)
s = rho0*(r/L)**2
cbar = dot(s, np.cos(5*r))/dot(s, 1.0)
d2 = s*(np.cos(5*r) - cbar)
lam, vec = np.linalg.eig(M)
j = np.argmin(lam.real); lmin = lam[j].real
d3 = vec[:, j].real; d3 = d3/np.abs(d3/rho0).max()
print(f"d1=rho0(exp(-r)-g), g={dot(rho0, np.exp(-r))/Z:.6f}")
print(f"d2=rho0(r/L)^2(cos5r-c), c={cbar:.6f}")
print(f"chi0*K eigenvalues: min={lmin:.6f} (d3), max={lam.real.max():.6f}")
assert lam.real.max() < 1

print("frozen basis: coefficients of t (slope) and t^2 (curv), Ha")
cur = {}
for name, d in (("d1", d1), ("d2", d2), ("d3", d3)):
    assert abs(dot(d, 1.0)) < 1e-9
    f = lambda t: energies(rho0 + t*d, EA, bas0)[0]
    do = M @ d; R1 = do - d
    sl, cu = slope(f, 0.01), curv(f, 0.04)
    pks, phf = 0.5*dot(do, K @ R1), 0.5*dot(d, K @ R1)
    pmix = -0.5*dot(R1, G @ rho0 - Z/r)
    assert abs(sl[0]) < 1e-7 and abs(sl[1]) < 1e-7
    assert abs(cu[0] - pks) < 1e-6 + 1e-4*abs(pks) and cu[0] > 0
    assert abs(cu[1] - phf) < 1e-6 + 1e-4*abs(phf)
    assert abs(sl[2] - pmix) < 1e-7 + 1e-5*abs(pmix)
    cur[name] = cu
    print(f"{name}: k=<d|K|d>={dot(d, K @ d):.7f}, <R|K|R>/2={0.5*dot(R1, K @ R1):.7f}")
    print(f"{name}: slope KS={sl[0]:.1e}, HF={sl[1]:.1e}")
    print(f"{name}: slope mix FD={sl[2]:.7f}, formula={pmix:.7f}")
    print(f"{name}: curv KS FD={cu[0]:.7f}, formula={pks:.7f}")
    print(f"{name}: curv HF FD={cu[1]:.7f}, formula={phf:.7f}")
assert cur["d1"][1] < 0 < cur["d2"][1]               # HF is not a bound
assert abs(cur["d3"][0]/cur["d3"][1] - lmin) < 1e-3
print(f"d3: ratio of KS to HF curvature={cur['d3'][0]/cur['d3'][1]:.6f}")

# (A) exact difference at finite t, frozen and rebuilt basis
xl, wl = leg.leggauss(16); xl, wl = (xl + 1)/2, wl/2
for tag, fr in (("frozen", bas0), ("rebuilt", None)):
    for t in (0.2, 0.1, 0.02):
        rin = rho0 + t*d1
        en, ro, (band, T, wein, vm) = energies(rin, EA, fr)
        R = ro - rin
        hart = 0.5*dot(R, G @ R)
        xint = sum(a*(1 - x)*dot(R*R, xc(rin + x*R)[2]) for x, a in zip(xl, wl))
        quad = hart + 0.5*dot(R*R, xc(rin)[2])
        gx = (xc(rin*1.0001)[2] - xc(rin*0.9999)[2])/(2e-4*rin)
        assert abs(en[0] - en[1] - hart - xint) < 1e-9
        assert abs(wein - en[1]) < 1e-7
        assert abs(en[2] - en[0] + 0.5*dot(R, G @ ro - Z/r)) < 1e-7
        if t == 0.02:   # quartic term is smaller than the cubic by O(t)
            assert abs(en[0] - en[1] - quad - dot(gx, R**3)/6) < \
                0.1*dot(np.abs(gx), np.abs(R)**3)/6 + 1e-10
        print(f"{tag} t={t}: KS-E0={en[0]-E0:.4e}, HF-E0={en[1]-E0:.4e},"
              f" mix-E0={en[2]-E0:.4e} Ha")
        if t == 0.1:
            print(f"  band={band:.8f}, T={T:.8f}, V_M={vm:.6f} Ha")
            print(f"  E_KS={en[0]:.8f}, E_HF={en[1]:.8f}, Weinert[in]={wein:.8f} Ha")
            print(f"  KS-HF={en[0]-en[1]:.6e}: Hartree={hart:.6e}, xc={xint:.6e} Ha")
            print(f"  quadratic form={quad:.6e}, cubic={dot(gx, R**3)/6:.3e} Ha")

# (C) rebuilt basis: common linear term from the strong-form residual in the sphere
print(f"set B (at eigenvalues): E1={EB[0]:.6f}, E2={EB[1]:.6f} Ha")
print(f"set B: E0={energies(rhoB, EB)[0][0]:.8f} Ha")
for tag, rho, E in (("A", rho0, EA), ("B", rhoB, EB)):
    d = transfer(rho); v = veff(rho); bas = basis(v, E)
    e, c = solve(v, bas)[:2]
    dv = G @ d + xc(rho)[2]*d
    dphi = (basis(v + 1e-4*dv, E)[0] - basis(v - 1e-4*dv, E)[0])[:, :na]/2e-4
    u, ud, u2 = bas[3]
    P = []
    for i in range(NOCC):
        a, b, cc = c[:, i] @ bas[2]
        res = a*(E[0] - e[i])*u + b*(u + (E[0] - e[i])*ud) + cc*(E[1] - e[i])*u2
        P.append(2*F*np.sum(wa*(c[:, i] @ dphi)*res))
    sl = slope(lambda t: energies(rho + t*d, E)[0], 0.005)
    for x in sl[:2]:
        assert abs(x - sum(P)) < 1e-7 + 1e-4*abs(sum(P))
    if tag == "A":
        assert abs(sum(P)) > 1e-6
    print(f"set {tag}: slope KS={sl[0]:.5e}, HF={sl[1]:.5e} Ha")
    print(f"set {tag}: P={sum(P):.5e} (1s {P[0]:.4e}, 2s {P[1]:.4e}) Ha")
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: Z=4, R=1.2 bohr, L=3.6 bohr, LAPWs=7, LO=1
Kmax=5.6587 1/bohr, R*Kmax=6.790
set A: E1=0.20 Ha, E2=-3.81 Ha
set A: eps_1s=-3.904966, eps_2s=-0.346404, eps_3=0.452704 Ha
set A: E0=-14.72677658 Ha
d1=rho0(exp(-r)-g), g=0.391481
d2=rho0(r/L)^2(cos5r-c), c=-0.145876
chi0*K eigenvalues: min=-0.168516 (d3), max=0.036252
frozen basis: coefficients of t (slope) and t^2 (curv), Ha
d1: k=<d|K|d>=0.7583068, <R|K|R>/2=0.5304524
d1: slope KS=-1.1e-12, HF=2.8e-12
d1: slope mix FD=-4.6223782, formula=-4.6223782
d1: curv KS FD=0.0814825, formula=0.0814825
d1: curv HF FD=-0.4489699, formula=-0.4489699
d2: k=<d|K|d>=-0.0197108, <R|K|R>/2=-0.0096681
d2: slope KS=1.6e-12, HF=-4.1e-13
d2: slope mix FD=0.0033728, formula=0.0033728
d2: curv KS FD=0.0000931, formula=0.0000931
d2: curv HF FD=0.0097611, formula=0.0097611
d3: k=<d|K|d>=0.2575906, <R|K|R>/2=0.1758610
d3: slope KS=9.2e-13, HF=-3.3e-12
d3: slope mix FD=2.8559594, formula=2.8559594
d3: curv KS FD=0.0253616, formula=0.0253616
d3: curv HF FD=-0.1504994, formula=-0.1504994
d3: ratio of KS to HF curvature=-0.168516
frozen t=0.2: KS-E0=3.3118e-03, HF-E0=-1.8073e-02, mix-E0=-9.2802e-01 Ha
frozen t=0.1: KS-E0=8.2099e-04, HF-E0=-4.5043e-03, mix-E0=-4.6311e-01 Ha
  band=-8.25867613, T=13.70993264, V_M=8.534453 Ha
  E_KS=-14.72595559, E_HF=-14.73128086, Weinert[in]=-14.73128086 Ha
  KS-HF=5.325274e-03: Hartree=6.334482e-03, xc=-1.009208e-03 Ha
  quadratic form=5.333521e-03, cubic=-8.002e-06 Ha
frozen t=0.02: KS-E0=3.2640e-05, HF-E0=-1.7971e-04, mix-E0=-9.2482e-02 Ha
rebuilt t=0.2: KS-E0=4.2737e-03, HF-E0=-1.8972e-02, mix-E0=-1.0108e+00 Ha
rebuilt t=0.1: KS-E0=6.0805e-04, HF-E0=-5.2039e-03, mix-E0=-5.0688e-01 Ha
  band=-8.25937579, T=13.61764285, V_M=8.534453 Ha
  E_KS=-14.72616853, E_HF=-14.73198051, Weinert[in]=-14.73198051 Ha
  KS-HF=5.811985e-03: Hartree=6.993692e-03, xc=-1.181707e-03 Ha
  quadratic form=5.823726e-03, cubic=-1.138e-05 Ha
rebuilt t=0.02: KS-E0=-1.4239e-04, HF-E0=-3.7491e-04, mix-E0=-1.0164e-01 Ha
set B (at eigenvalues): E1=-0.346419, E2=-3.907364 Ha
set B: E0=-14.72714517 Ha
set A: slope KS=-1.05712e-02, HF=-1.05712e-02 Ha
set A: P=-1.05712e-02 (1s -1.0598e-02, 2s 2.6785e-05) Ha
set B: slope KS=-1.13774e-03, HF=-1.13774e-03 Ha
set B: P=-1.13774e-03 (1s -1.1169e-03, 2s -2.0880e-05) Ha
ALL CHECKS PASSED
```
